# Curie–Weiss Divergence at the Second Transition of a Trilinear-Coupled Improper Ferroelectric: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""
Result under test: a crystal with energy density
  F = a_R R^2/2 + b_R R^4/4 + a_Q Q^2/2 + b_Q Q^4/4 + c R^2 Q^2/2
      + k [ P^2/(2X) + g R Q P - E P ]
orders first in the rotation R, then continuously in the tilt Q at Tc.
The susceptibility along P then diverges as C/(T-Tc), with
  C = k X^2 g^2 R(Tc)^2 / (eps0 * slope),
slope = temperature derivative of the tilt stiffness after P is eliminated.
Units: R, Q in degrees; P in uC/cm^2; E in kV/cm; F in meV/nm^3; T in K.
k converts kV/cm * uC/cm^2 to meV/nm^3; X = eps0 * chi_b is the background
response; a_R = alpha_R (T - T_R) and a_Q = alpha_Q (T - T_Q).
Optional extra terms: k d R^2 P^2/2 and r6 R^6/6.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize

EPS0 = const.epsilon_0 * 1e7            # uC/cm^2 per kV/cm
K = 1e3 / (const.e * 1e24)              # meV/nm^3 per (kV/cm * uC/cm^2)
KB = const.k / const.e * 1e3            # meV/K
CHI_B = 40.0
X = EPS0 * CHI_B
ALPHA_R, B_R, B_Q, T_Q = 0.006, 0.04, 0.04, 800.0
BASE = dict(t_rot=1000.0, alpha_q=0.006, c=0.020, g=15.0, d=0.0, r6=0.0)

# ---- full free energy; derivatives generated symbolically ----
R, Q, P, T, E, t_rot, alpha_q, c, g, d, r6 = sp.symbols(
    "R Q P T E t_rot alpha_q c g d r6", real=True)
F = (ALPHA_R*(T - t_rot)*R**2/2 + B_R*R**4/4 + r6*R**6/6
     + alpha_q*(T - T_Q)*Q**2/2 + B_Q*Q**4/4 + c*R**2*Q**2/2
     + K*(P**2/(2*X) + g*R*Q*P - E*P + d*R**2*P**2/2))
ARGS = (R, Q, P, T, E, t_rot, alpha_q, c, g, d, r6)
f_num = sp.lambdify(ARGS, F, "numpy")
g_num = sp.lambdify(ARGS, [sp.diff(F, v) for v in (R, Q, P)], "numpy")
h_num = sp.lambdify(ARGS, sp.hessian(F, (R, Q, P)).tolist(), "numpy")
STARTS = [(8, 4, -1), (8, -2, 1), (0.5, 8, 0), (1, 1, 0)]


def extra(kw):
    return tuple({**BASE, **kw}.values())


def ground_state(temp, field=0.0, starts=STARTS, **kw):
    """Lowest minimum of the full energy over several starting points."""
    tail = (temp, field) + extra(kw)
    fun = lambda v: float(f_num(*v, *tail))
    jac = lambda v: np.array(g_num(*v, *tail), float)
    hes = lambda v: np.array(h_num(*v, *tail), float)
    best = None
    for start in starts:
        v = minimize(fun, np.array(start, float), jac=jac, hess=hes,
                     method="trust-exact",
                     options=dict(gtol=1e-6, maxiter=200)).x
        for _ in range(60):
            step = np.linalg.solve(hes(v), jac(v))
            v = v - step
            if np.max(np.abs(step)) < 1e-13:
                break
        if best is None or fun(v) < best[1]:
            best = (v, fun(v))
    return best


def chi_from_field(temp, de=0.01, start=None, **kw):
    """Susceptibility as the numerical field derivative of P."""
    v0 = ground_state(temp, **kw)[0] if start is None else start
    up = ground_state(temp, de, [v0], **kw)[0][2]
    down = ground_state(temp, -de, [v0], **kw)[0][2]
    return (up - down) / (2*de*EPS0)


def rotation_phase(temp, **kw):
    """Rotation amplitude with Q = P = 0, and the full Hessian there."""
    tail = (temp, 0.0) + extra(kw)
    r = brentq(lambda x: g_num(x, 0.0, 0.0, *tail)[0], 1e-3, 40, xtol=1e-13)
    return r, np.array(h_num(r, 0.0, 0.0, *tail), float)


def inverse_chi(temp, **kw):
    h = rotation_phase(temp, **kw)[1]
    return EPS0/K * np.linalg.det(h) / np.linalg.det(h[:2, :2])


def numeric_curie(**kw):
    """Tc, R(Tc)^2 and Curie constant from the full Hessian."""
    top = {**BASE, **kw}["t_rot"]
    tc_n = brentq(lambda t: np.linalg.det(rotation_phase(t, **kw)[1]),
                  0.3*top, 0.999*top, xtol=1e-10)
    h = 0.01
    curie_n = 2*h/(inverse_chi(tc_n + h, **kw) - inverse_chi(tc_n - h, **kw))
    return tc_n, rotation_phase(tc_n, **kw)[0]**2, curie_n


# ---- derived formulas ----
G, TR, AQ = BASE["g"], BASE["t_rot"], BASE["alpha_q"]
c_eff = BASE["c"] - K*X*G**2
slope = AQ - c_eff*ALPHA_R/B_R
tc = (AQ*T_Q - c_eff*ALPHA_R*TR/B_R)/slope
rc2 = ALPHA_R*(TR - tc)/B_R
curie = K*X**2*G**2*rc2/(EPS0*slope)
shift = curie*ALPHA_R/(B_R*rc2)
b_eff = B_Q - c_eff**2/B_R

# ---- symmetry: invariants linear in P up to fourth order ----
ops = [(-1, -1, 1), (1, -1, -1), (-1, 1, -1)]
linear = [(m, n, 1) for m, n in itertools.product(range(4), repeat=2)
          if m + n + 1 <= 4 and
          all(o[0]**m * o[1]**n * o[2] == 1 for o in ops)]
assert linear == [(1, 1, 1)]

# ---- phase sequence and continuous onset ----
assert np.max(np.abs(ground_state(1050)[0])) < 1e-6
v850 = ground_state(850)[0]
assert abs(v850[0]) > 1 and np.max(np.abs(v850[1:])) < 1e-6
assert abs(ground_state(tc + 0.5)[0][1]) < 1e-6
v_a, v_b = ground_state(tc - 0.5)[0], ground_state(tc - 2.0)[0]
assert 0.05 < abs(v_a[1]) < 0.5
assert abs(v_b[2]/v_a[2]/2 - 1) < 0.02
assert B_R*B_Q > c_eff**2
# violating the continuity condition gives a jump to a tilt-only phase
jump_kw = dict(alpha_q=0.009, c=0.047)
c_jump = 0.047 - K*X*G**2
assert c_jump**2 > B_R*B_Q
v_hi, v_lo = (ground_state(t, **jump_kw)[0] for t in (410, 390))
assert abs(v_hi[1]) < 1e-6 and abs(v_hi[0]) > 5
assert abs(v_lo[0]) < 1e-6 and abs(v_lo[1]) > 5

# ---- susceptibility between the transitions and above both ----
table = []
for dt in (5.0, 10.0, 50.0, 100.0, 300.0):
    direct = chi_from_field(tc + dt)
    assert abs(direct/(CHI_B - shift + curie/dt) - 1) < 1e-4
    table.append((dt, direct))
assert abs(chi_from_field(1050)/CHI_B - 1) < 1e-6
assert abs(chi_from_field(tc + 5, g=0.0)/CHI_B - 1) < 1e-6
v_dom = ground_state(tc + 5)[0]
flipped = chi_from_field(tc + 5, start=v_dom*np.array([-1, 1, 1]))
assert abs(flipped/table[0][1] - 1) < 1e-6

# ---- Curie constant and its power law in the rotation amplitude ----
tc_n, rc2_n, curie_n = numeric_curie()
assert abs(tc_n - tc) < 1e-5 and abs(curie_n/curie - 1) < 1e-4
series = [(tr,) + numeric_curie(t_rot=tr) for tr in (810., 900., 1000., 1100.)]
power = np.polyfit(np.log([s[2] for s in series]),
                   np.log([s[3] for s in series]), 1)[0]
assert abs(power - 1) < 1e-3

# ---- below the second transition ----
def chi_below(temp):
    r, q, _ = ground_state(temp)[0]
    num = B_Q*q**4 - 2*c_eff*r**2*q**2 + B_R*r**4
    return CHI_B + K*X**2*G**2/EPS0*num/(
        2*r**2*q**2*(B_R*B_Q - c_eff**2))

for temp in (300.0, tc - 50, tc - 5):
    assert abs(chi_from_field(temp)/chi_below(temp) - 1) < 1e-4
ratio = ((chi_from_field(tc + 0.5, 1e-3) - CHI_B)
         / (chi_from_field(tc - 0.5, 1e-3) - CHI_B))
assert abs(ratio - 2) < 0.02
v300 = ground_state(300)[0]
assert abs(v300[2] + X*G*v300[0]*v300[1]) < 1e-8
chi300 = chi_from_field(300)

# ---- neglected terms, sized with the full energy ----
d_size = 0.1/(X*rc2)
tc_d, rc2_d, curie_d = numeric_curie(d=d_size)
r6_size = 0.2*B_R/rc2
tc_6, rc2_6, curie_6 = numeric_curie(r6=r6_size)
slope_6 = AQ - c_eff*ALPHA_R/(B_R + 2*r6_size*rc2_6)
assert abs(curie_6/(K*X**2*G**2*rc2_6/(EPS0*slope_6)) - 1) < 1e-4

# quantum saturation: T replaced by theta*coth(theta/T) in both stiffnesses
theta = 150.0
t_sat = lambda t: theta/np.tanh(theta/t)
tc_q = brentq(lambda t: t_sat(t) - tc, 300, tc)
curie_q = 0.02/(inverse_chi(t_sat(tc_q + 0.01))
                - inverse_chi(t_sat(tc_q - 0.01)))

# finite field exactly at Tc
def chi_secant(field):
    return abs(ground_state(tc, field)[0][2])/(EPS0*field)

weak = 0.01
rc = np.sqrt(rc2)
q_weak = (K*X*G*rc*weak/b_eff)**(1/3)
assert abs(chi_secant(weak)/(CHI_B + X*G*rc*q_weak/(EPS0*weak)) - 1) < 2e-3
chi_1kv = chi_secant(1.0)

# critical fluctuations: Gaussian heat capacity against mean-field jump
def heat_curvature(t0, h=5.0):
    e = [ground_state(t0 + j*h)[1] for j in (-1, 0, 1)]
    return -(e[0] - 2*e[1] + e[2])/h**2

jump = slope**2*tc/(2*b_eff)
jump_n = tc*(heat_curvature(tc - 20) - heat_curvature(tc + 20))
assert abs(jump_n/jump - 1) < 1e-4
t_red = 0.01
integral = quad(lambda q: q**2/(2*np.pi**2)/(t_red + q**2)**2, 0, np.inf)[0]
assert abs(integral*8*np.pi*np.sqrt(t_red) - 1) < 1e-6
ginzburg = {xi: tc*(KB/(16*np.pi*xi**3*jump))**2 for xi in (0.5, 1.0)}

# conduction loss
sigma = 1e-5
loss = {f: sigma/(2*np.pi*f*const.epsilon_0) for f in (1e3, 1e6)}

# ---- numbers for the text ----
print(f"T_R = {TR:.0f} K, T_Q = {T_Q:.0f} K, chi_b = {CHI_B:.0f}")
print(f"alpha_R = {ALPHA_R}, alpha_Q = {AQ} meV/(nm^3 K deg^2)")
print(f"b_R = {B_R}, b_Q = {B_Q}, c = {BASE['c']} meV/(nm^3 deg^4)")
print(f"g = {G:.0f} kV/(cm deg^2)")
print(f"k = {K:.6f} meV/nm^3 per (kV/cm uC/cm^2)")
print(f"eps0 = {EPS0:.4e}, X = {X:.4e} uC/cm^2 per kV/cm")
print(f"X*g = {X*G:.5f} uC/(cm^2 deg^2)")
print(f"k*X*g^2 = {K*X*G**2:.6f} meV/(nm^3 deg^4)")
print(f"effective c = {c_eff:.6f} meV/(nm^3 deg^4)")
print(f"effective tilt quartic = {b_eff:.5f} meV/(nm^3 deg^4)")
print(f"slope = {slope:.6f} meV/(nm^3 K deg^2)")
print(f"Tc formula = {tc:.2f} K, from Hessian = {tc_n:.2f} K")
print(f"R(Tc)^2 = {rc2:.2f} deg^2, R(Tc) = {rc:.2f} deg")
print(f"Curie constant formula = {curie:.1f} K, numeric = {curie_n:.1f} K")
print(f"background shift = {shift:.2f}, background = {CHI_B-shift:.2f}")
for dt, value in table:
    print(f"T-Tc = {dt:.0f} K: chi = {value:.2f}, permittivity = {1+value:.2f}")
print(f"above/below ratio of chi-chi_b at 0.5 K = {ratio:.3f}")
print(f"300 K: |R| = {abs(v300[0]):.2f} deg, |Q| = {abs(v300[1]):.2f} deg")
print(f"300 K: |P| = {abs(v300[2]):.2f} uC/cm^2, chi = {chi300:.2f}")
for tr, t2, r2, cc in series:
    print(f"T_R {tr:.0f} K: Tc {t2:.1f} K, R^2 {r2:.2f} deg^2, "
          f"C {cc:.1f} K, C/R^2 {cc/r2:.3f} K/deg^2")
print(f"fitted power of C in R^2 = {power:.5f}")
print(f"jump example: effective c = {c_jump:.5f} meV/(nm^3 deg^4)")
print(f"jump example 410 K: |R| {abs(v_hi[0]):.2f}, |Q| {abs(v_hi[1]):.2f} deg")
print(f"jump example 390 K: |R| {abs(v_lo[0]):.2f}, |Q| {abs(v_lo[1]):.2f} deg")
print("Neglected effects (assumed rough strengths):")
print(f"10% stiffer background at R^2={rc2:.1f} deg^2: Tc {tc_d:.1f} K, "
      f"C {curie_d:.1f} K ({100*(curie_d/curie-1):+.1f}%)")
print(f"R^6 force 20% of R^4 force there: Tc {tc_6:.1f} K, "
      f"R^2 {rc2_6:.2f} deg^2, C {curie_6:.1f} K ({100*(curie_6/curie-1):+.1f}%)")
print(f"quantum saturation, theta {theta:.0f} K: Tc {tc_q:.1f} K, "
      f"C {curie_q:.1f} K ({100*(curie_q/curie-1):+.1f}%)")
print(f"1 kV/cm at Tc: P/(eps0 E) = {chi_1kv:.0f}, "
      f"equals C/(T-Tc) at {curie/chi_1kv:.2f} K")
print(f"heat capacity jump = {jump:.4f} meV/(nm^3 K) = {jump/KB:.2f} k_B/nm^3")
for xi, width in ginzburg.items():
    print(f"distance above Tc where Gaussian heat capacity = jump (no depolarizing field), xi0 = {xi} nm: {width:.2f} K")
for freq, value in loss.items():
    print(f"loss permittivity, {sigma:.0e} S/m, {freq:.0e} Hz: {value:.2f}")
print("all tests passed")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 121, in <module>
    assert abs(v_b[2]/v_a[2]/2 - 1) < 0.02
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: Below the second transition the zero-field energy has degenerate minima with opposite signs of P, and rounding decides which one the minimizer returns. The failed test divided the signed P at one temperature by the signed P at another. By the derived amplitudes the ratio of magnitudes is within about 0.3% of 2, so the failure is put down to two opposite domains having been compared. The test now compares |P| with the same 2% tolerance, and a new check requires P = −XgRQ, sign included, in both states; the physics, parameters and all other tests are unchanged.

The change:

```diff
@@ -45,5 +45,8 @@
 
 def ground_state(temp, field=0.0, starts=STARTS, **kw):
-    """Lowest minimum of the full energy over several starting points."""
+    """Lowest minimum over several starting points.
+
+    At zero field the domains are degenerate: any of them may be returned.
+    """
     tail = (temp, field) + extra(kw)
     fun = lambda v: float(f_num(*v, *tail))
@@ -119,5 +122,8 @@
 v_a, v_b = ground_state(tc - 0.5)[0], ground_state(tc - 2.0)[0]
 assert 0.05 < abs(v_a[1]) < 0.5
-assert abs(v_b[2]/v_a[2]/2 - 1) < 0.02
+# the two states may be opposite domains, so magnitudes are compared
+assert abs(abs(v_b[2])/abs(v_a[2])/2 - 1) < 0.02
+for v in (v_a, v_b):
+    assert abs(v[2] + X*G*v[0]*v[1]) < 1e-8
 assert B_R*B_Q > c_eff**2
 # violating the continuity condition gives a jump to a tilt-only phase
@@ -226,4 +232,5 @@
     print(f"T-Tc = {dt:.0f} K: chi = {value:.2f}, permittivity = {1+value:.2f}")
 print(f"above/below ratio of chi-chi_b at 0.5 K = {ratio:.3f}")
+print(f"|P| ratio, 2 K to 0.5 K below Tc = {abs(v_b[2])/abs(v_a[2]):.4f}")
 print(f"300 K: |R| = {abs(v300[0]):.2f} deg, |Q| = {abs(v300[1]):.2f} deg")
 print(f"300 K: |P| = {abs(v300[2]):.2f} uC/cm^2, chi = {chi300:.2f}")
```

The mended program passes:

```
T_R = 1000 K, T_Q = 800 K, chi_b = 40
alpha_R = 0.006, alpha_Q = 0.006 meV/(nm^3 K deg^2)
b_R = 0.04, b_Q = 0.04, c = 0.02 meV/(nm^3 deg^4)
g = 15 kV/(cm deg^2)
k = 0.006242 meV/nm^3 per (kV/cm uC/cm^2)
eps0 = 8.8542e-05, X = 3.5417e-03 uC/cm^2 per kV/cm
X*g = 0.05313 uC/(cm^2 deg^2)
k*X*g^2 = 0.004974 meV/(nm^3 deg^4)
effective c = 0.015026 meV/(nm^3 deg^4)
effective tilt quartic = 0.03436 meV/(nm^3 deg^4)
slope = 0.003746 meV/(nm^3 K deg^2)
Tc formula = 679.66 K, from Hessian = 679.66 K
R(Tc)^2 = 48.05 deg^2, R(Tc) = 6.93 deg
Curie constant formula = 2551.9 K, numeric = 2551.9 K
background shift = 7.97, background = 32.03
T-Tc = 5 K: chi = 542.41, permittivity = 543.41
T-Tc = 10 K: chi = 287.22, permittivity = 288.22
T-Tc = 50 K: chi = 83.07, permittivity = 84.07
T-Tc = 100 K: chi = 57.55, permittivity = 58.55
T-Tc = 300 K: chi = 40.54, permittivity = 41.54
above/below ratio of chi-chi_b at 0.5 K = 1.996
|P| ratio, 2 K to 0.5 K below Tc = 2.0034
300 K: |R| = 9.46 deg, |Q| = 6.43 deg
300 K: |P| = 3.23 uC/cm^2, chi = 45.42
T_R 810 K: Tc 794.0 K, R^2 2.40 deg^2, C 127.6 K, C/R^2 53.108 K/deg^2
T_R 900 K: Tc 739.8 K, R^2 24.03 deg^2, C 1276.0 K, C/R^2 53.109 K/deg^2
T_R 1000 K: Tc 679.7 K, R^2 48.05 deg^2, C 2551.9 K, C/R^2 53.109 K/deg^2
T_R 1100 K: Tc 619.5 K, R^2 72.08 deg^2, C 3827.9 K, C/R^2 53.109 K/deg^2
fitted power of C in R^2 = 1.00000
jump example: effective c = 0.04203 meV/(nm^3 deg^4)
jump example 410 K: |R| 9.41, |Q| 0.00 deg
jump example 390 K: |R| 0.00, |Q| 9.60 deg
Neglected effects (assumed rough strengths):
10% stiffer background at R^2=48.1 deg^2: Tc 673.7 K, C 2219.2 K (-13.0%)
R^6 force 20% of R^4 force there: Tc 704.1 K, R^2 38.28 deg^2, C 1775.0 K (-30.4%)
quantum saturation, theta 150 K: Tc 668.5 K, C 2595.0 K (+1.7%)
1 kV/cm at Tc: P/(eps0 E) = 1726, equals C/(T-Tc) at 1.48 K
heat capacity jump = 0.1388 meV/(nm^3 K) = 1.61 k_B/nm^3
distance above Tc where Gaussian heat capacity = jump (no depolarizing field), xi0 = 0.5 nm: 6.64 K
distance above Tc where Gaussian heat capacity = jump (no depolarizing field), xi0 = 1.0 nm: 0.10 K
loss permittivity, 1e-05 S/m, 1e+03 Hz: 179.75
loss permittivity, 1e-05 S/m, 1e+06 Hz: 0.18
all tests passed
```
